# Chemical potential of a doped semiconductor with negative-U centres

A semiconductor contains identical impurity centres with density $N_i$. Each centre has one orbital, which holds up to two electrons:

$$H=\varepsilon(n_\uparrow+n_\downarrow)+U\,n_\uparrow n_\downarrow .$$

Energies are measured from the conduction-band edge. The centres are independent, in thermal equilibrium with the band, and do not hybridise with it until part (g). The band keeps its shape as the doping changes.

## (a) Origin of an attractive U

**Question.** A centre with $n$ electrons has bare energy $ne_0+U_Cn(n-1)/2$, where $U_C>0$ is the Coulomb repulsion. It pulls on a lattice coordinate $Q$ with force $nF$ against a spring constant $\kappa$. Find $\varepsilon$ and $U$ of the relaxed centre. Why do the vibrations not affect the relative occupation of its charge states?

**Answer.** Completing the square in the lattice energy gives

$$\tfrac12\kappa Q^2-nFQ=\tfrac12\kappa\Big(Q-\frac{nF}{\kappa}\Big)^2-\frac{n^2\Lambda}{2},\qquad \Lambda=\frac{F^2}{\kappa}.$$

Since $n^2=n+n(n-1)$, the relaxed energy is

$$E_n=n\Big(e_0-\frac{\Lambda}{2}\Big)+\frac{U_C-\Lambda}{2}\,n(n-1).$$

Hence $\varepsilon=e_0-\Lambda/2$ and $U=U_C-\Lambda$, which is negative when $\Lambda>U_C$. The relaxation energy grows as $n^2$, so two electrons on one centre gain more than two electrons on separate centres.

The square bracket is an oscillator with a shifted origin. The shift leaves the kinetic energy and $\kappa$ unchanged, so the vibrational levels have the same spacing for every $n$. Their partition function is a common factor and cancels from occupation ratios.

## (b) The degeneracy

**Question.** Show that the empty and doubly occupied states are degenerate at $\mu=\varepsilon+U/2$. For which sign of $U$ are they the ground states there?

**Answer.** With electrons exchanged at chemical potential $\mu$, the relevant energies are those of $H-\mu n$:

$$\Omega_0=0,\qquad \Omega_1=\varepsilon-\mu\ \text{(two spin states)},\qquad \Omega_2=2\varepsilon+U-2\mu .$$

Setting $\Omega_2=\Omega_0$ gives

$$\mu^*=\varepsilon+\frac U2 .$$

This holds for either sign of $U$. The singly occupied state decides the ground state. For every $\mu$,

$$\Omega_1=\frac{\Omega_0+\Omega_2}{2}-\frac U2 .$$

If $U<0$, $\Omega_1$ lies above the average of the other two, hence above the lower of them, and single occupation is never the ground state. The ground state jumps from $n=0$ to $n=2$ at $\mu^*$. If $U>0$, then $\Omega_1=-U/2<0$ at $\mu^*$: the ground state has one electron, and the degenerate pair are excited states.

## (c) Partial filling

**Question.** Find $\mu$ as a function of the mean filling $n$ at temperature $T$. Discuss $T\to0$ for both signs of $U$.

**Answer.** Let $x=(\mu-\mu^*)/kT$ and $a=e^{U/2kT}$. Since $\varepsilon-\mu=-U/2-kTx$ and $\Omega_2=-2kTx$,

$$Z=1+2ae^{x}+e^{2x},\qquad n=\frac{2ae^x+2e^{2x}}{Z}.$$

Subtracting 1 and dividing numerator and denominator by $2e^x$,

$$n-1=\frac{e^{2x}-1}{1+2ae^x+e^{2x}}=\frac{\sinh x}{\cosh x+a}.$$

Write $\delta=n-1$ and $y=e^x$. Then $\delta(1+2ay+y^2)=y^2-1$, or

$$(1-\delta)y^2-2a\delta\,y-(1+\delta)=0 .$$

The product of the roots is negative for $|\delta|<1$, so one root is positive, as $y$ must be. It gives

$$\mu=\mu^*+kT\ln\frac{a\delta+S}{1-\delta},\qquad S=\sqrt{1-\delta^2+a^2\delta^2}.$$

For $U<0$ and $kT\ll|U|/2$, $a\to0$ and the fraction tends to $\sqrt{(1+\delta)/(1-\delta)}$:

$$\mu\simeq\mu^*+\frac{kT}{2}\ln\frac{n}{2-n}.$$

At fixed $0<n<2$ this tends to $\mu^*$ as $T\to0$: partial filling pins the chemical potential. The factor $1/2$ arises because electrons enter in pairs. Placing $P$ pairs on $\mathcal N$ centres has free energy $P(2\varepsilon+U)-kT\ln\binom{\mathcal N}{P}$. Its derivative with respect to $P$ is $2\mu$, and with $P/\mathcal N=n/2$ the same result follows for large $P$ and $\mathcal N-P$.

For $U>0$, $a\to\infty$. If $\delta>0$, then $y\simeq2a\delta/(1-\delta)$ and $\mu\to\mu^*+U/2=\varepsilon+U$. If $\delta<0$, multiplying numerator and denominator by $S-a\delta$ gives $y=(1+\delta)/(S-a\delta)\simeq(1+\delta)/(2a|\delta|)$, so $\mu\to\varepsilon$. Repulsive centres therefore also pin $\mu$, but at their two one-electron levels, with a jump between them at $n=1$.

## (d) Neutrality with a conduction band

**Question.** Each centre is neutral with two electrons. Further shallow dopants, fully ionised, have net donor density $N_D$ (negative for acceptors). For $U<0$ and $\mu^*>0$, find the range of $N_D$ over which $\mu$ is pinned at $T=0$. What happens if the centres are the sole dopants?

**Answer.** A centre has charge $(2-n)e$. Neutrality requires $n_c=N_i(2-n)+N_D$, or

$$n_c(\mu)+N_i\,n(\mu)=M,\qquad M=2N_i+N_D .$$

At $T=0$, $n$ steps from 0 to 2 at $\mu^*$. Let $n^*=n_c(\mu^*)$.

- If $0\le M<n^*$, the centres are empty and $n_c=M$, with $\mu<\mu^*$.
- If $n^*<M<n^*+2N_i$, then $\mu=\mu^*$, $n_c=n^*$ and $n=(M-n^*)/N_i$.
- If $M>n^*+2N_i$, the centres are full, $n_c=M-2N_i$, and $\mu$ rises again.

The pinned range is $n^*-2N_i<N_D<n^*$. Its width is $2N_i$, the capacity of the centres.

With $N_D=0$, $n_c=\min(2N_i,n^*)$. Beyond $N_i=n^*/2$, adding centres yields no more carriers. At low temperature this plateau drifts. For a parabolic band $n_c\propto\mu^{3/2}$, so to first order

$$n_c\simeq n^*\Big(1+\frac{3\Delta\mu}{2\mu^*}\Big),\qquad \Delta\mu=\frac{kT}{2}\ln\frac{n}{2-n}.$$

## (e) How firm is the pinning?

**Question.** Find $d\mu/dN_D$ at fixed $N_i$ and $T$, and its form for $U<0$, $kT\ll|U|/2$.

**Answer.** Differentiating the neutrality condition,

$$\frac{d\mu}{dN_D}=\Big[\frac{dn_c}{d\mu}+N_i\frac{dn}{d\mu}\Big]^{-1}.$$

From part (c), using $\cosh^2x-\sinh^2x=1$,

$$\frac{dn}{d\mu}=\frac{1}{kT}\,\frac{\cosh x(\cosh x+a)-\sinh^2x}{(\cosh x+a)^2}=\frac{1+a\cosh x}{kT(\cosh x+a)^2}.$$

For $a\to0$, $\tanh x=\delta$, and $dn/d\mu\to1/(kT\cosh^2x)=(1-\delta^2)/kT=n(2-n)/kT$. The centres act as a reservoir whose capacity is largest at half filling and grows as $1/T$. Pinning is firm when $N_in(2-n)/kT\gg dn_c/d\mu$.

## (f) Worked example

**Question.** Take $e_0=0.37$ eV, $U_C=0.30$ eV, $\Lambda=0.50$ eV and $N_i=1.00\times10^{20}$ cm⁻³. The host has three ellipsoidal bands with masses 0.7, 0.7 and 7 $m_e$, rough values for SrTiO3. Evaluate the results above, and compare with a centre of the same $\mu^*$ but $U=+0.20$ eV.

**Answer.** The centre has $\varepsilon=0.37-0.25=0.12$ eV and $U=0.30-0.50=-0.20$ eV. Hence $\mu^*=0.12-0.10=0.020$ eV, or 20 meV, and single occupation costs $|U|/2=100$ meV there.

The three bands, with two spins, hold

$$n_c=\frac{3}{3\pi^2}\Big(\frac{2m_d\mu}{\hbar^2}\Big)^{3/2},\qquad m_d=(0.7\cdot0.7\cdot7)^{1/3}m_e=1.51\,m_e .$$

At 20 meV, $n^*=0.714$. This and the densities below are in $10^{20}$ cm⁻³. The pinned range is $-1.286<N_D<0.714$, and at $N_D=0$ the $T=0$ filling is $(2.000-0.714)/1.00=1.286$.

At finite temperature, neutrality was solved by root finding, with the Fermi–Dirac integral for $n_c$ done by quadrature. For $N_D=0$:

| $T$ (K) | $kT$ (meV) | $\mu$ (meV) | $n$ | $n_c$ |
|---|---|---|---|---|
| 10 | 0.86 | 20.2 | 1.27 | 0.728 |
| 77 | 6.64 | 20.9 | 1.14 | 0.865 |
| 300 | 25.9 | 9.0 | 0.61 | 1.394 |

At 10 K the shift is $0.431\ln(1.272/0.728)=0.24$ meV. The rise and later fall of $\mu$ follow from part (c): $\mu$ lies above $\mu^*$ while $n>1$ and below it once $n<1$. The filling falls for two reasons. While $n>1$, the term $(kT/2)\ln[n/(2-n)]$ raises $\mu$ and so moves electrons from the centres into the band; this gives most of the change at 10 K. In addition, the band's density of states rises with energy, so at fixed $\mu$ heating adds more carriers above $\mu$ than it removes below. The centres supply these too, which lets $n$ fall below 1. At 300 K the filling has fallen to 0.61, and the term $(kT/2)\ln[n/(2-n)]$ puts $\mu$ about 11 meV below $\mu^*$. The pinning itself weakens with $T$, as part (e) predicts: between $N_D=-1.00$ and 0.50, $\mu$ moves by 1.5, 8.2 and 24.6 meV at 10, 77 and 300 K, against 21.1, 21.9 and 33.2 meV if the centres were fully ionised double donors.

At 77 K the centres contribute $1.00\times1.135\times0.865/6.64=0.148$ per meV to the capacity, and the band 0.052 per meV. Thus $d\mu/dN_D=1/0.200=5.0$ meV per $10^{20}$ cm⁻³, against 19.2 for the band alone at the same $\mu$ and $T$.

With centres alone at 10 K, $N_i=0.20$, 0.50, 1.00 and 2.00 give $n_c=0.400$, 0.696, 0.728 and 0.749. For the last, $n=2-0.714/2.00=1.643$ and $\Delta\mu=0.66$ meV, so the drift formula gives $0.714(1+0.049)=0.749$.

The repulsive centre has $\varepsilon=0.02-0.10=-0.08$ eV and $\varepsilon+U=0.12$ eV. At $T=0$ it holds one electron while $\mu$ lies between these levels, so $n_c=M-N_i$. Raising $M$ from 2.00 to 2.50 raises $n_c$ from 1.00 to 1.50 and $\mu=20(n_c/0.714)^{2/3}$ meV from 25.0 to 32.8 meV. With the attractive centre $\mu$ stays at 20.0 meV.

## (g) What spoils the pinning?

**Question.** Charged impurities shift the level from site to site. Estimate this spread for random, uncorrelated positions, and its effect in the example. Then size the effects of unequal state weights and of hybridisation, and assess the model for SrTiO3.

**Answer.** A potential energy $v$ per electron changes $\varepsilon$ to $\varepsilon+v$ and therefore $\mu^*$ to $\mu^*+v$. A charge $ze$ at distance $r$ contributes a screened term of magnitude $|z|Ce^{-r/\lambda}/r$, with $C=e^2/4\pi\varepsilon_0\varepsilon_r$. For independent positions the variances add:

$$\sigma^2=QC^2\int_0^\infty\frac{e^{-2r/\lambda}}{r^2}4\pi r^2dr=2\pi\lambda QC^2 .$$

Here $Q$ is the density of squared charge numbers. A fraction $1-n/2$ of centres has charge 2, so $Q=4N_i(1-n/2)+|N_D|$ if the shallow dopants are singly charged and all of one sign. Linear screening by the band gives $\lambda^{-2}=4\pi C\,dn_c/d\mu$, taken at $T=0$ and $\mu^*$, where $dn_c/d\mu=3n^*/2\mu^*$. Hence $\lambda\propto\varepsilon_r^{1/2}$ and $\sigma\propto\varepsilon_r^{-3/4}$.

The permittivity of SrTiO3 is roughly 300 at room temperature and of order $10^4$ at low temperature. At $N_D=0$ these give $\lambda=1.8$ and 10 nm, and $\sigma=6.0$ and 0.4 meV. The smaller permittivity serves as a pessimistic estimate at 10 K, since the lattice screens less well at short distances. The larger is the value for the undoped crystal and is an optimistic limit, since carriers near $10^{20}$ cm⁻³ stiffen the soft polar mode and lower $\varepsilon_r$; the motion of $\mu$ found below would be about 5 meV for $\varepsilon_r=1000$ and 3.7 meV for 2000. Averaging $n$ over a Gaussian spread and solving neutrality at 10 K gives $\mu$ in meV:

| $N_D$ | double donors | no spread | $\varepsilon_r=300$ | $\varepsilon_r=10^4$ |
|---|---|---|---|---|
| −1.00 | 25.0 | 19.3 | 14.1 | 19.0 |
| 0.00 | 39.7 | 20.2 | 21.5 | 20.3 |
| 0.50 | 46.1 | 20.8 | 23.9 | 20.9 |

The second column replaces the centres by the same density of fully ionised double donors. Over this doping range $\mu$ moves by 21.1 meV with those donors, 1.5 meV with ideal centres, and 9.8 or 1.9 meV with disorder. Strong dielectric screening preserves most of the pinning in this model; with $\varepsilon_r=300$ a substantial part of the motion returns. The spread was applied to the centres only, with the band edge held fixed; letting the band edge follow the same spread changes 9.8 to 10.7 meV and leaves 1.9 meV unchanged. The figures for $\varepsilon_r=300$ are rough. At $N_D=0$ only about one charged centre lies within a screening length, so the spread is not truly Gaussian; sampling random positions gives a motion of about 8 meV instead of 9.8 meV. The centres' own response, left out of $\lambda$, is not small: at $N_D=0$ their capacity is about twice that of the band. A Monte Carlo simulation in which the centres choose which sites are charged, with the same screened interaction, gives a motion of about 5.5 meV. Placing the charges on cubic sites 0.39 nm apart, excluding the centre's own site, lowers $\sigma$ by 15% at $\varepsilon_r=300$.

If the pair state has $g$ times the weight of the empty state, half filling requires $1=ge^{2x}$, so $\mu$ shifts by $-(kT/2)\ln g$. For $g=3$ this is −14 meV at 300 K, comparable with $\mu^*$ itself. That is the shift at fixed half filling; in the neutral example with $N_D=0$ the filling changes as well, and $\mu$ falls by only 6.9 meV.

For hybridisation, take one band orbital at energy $\mu^*$, hopping $V$, and two electrons. The states with both electrons on the centre or both in the orbital are degenerate. Each couples by $\sqrt2V$ to the singlet with one electron on each, which lies $|U|/2$ higher. Their even combination couples by $2V$ and falls by $(2V)^2/(|U|/2)=8V^2/|U|$ at leading order; the odd one does not couple. For a chosen $V=5$ meV the splitting is 1.0 meV, similar to $kT$ at 10 K. This estimate leaves out the lattice motion, so it applies only when the vibrational quantum is much larger than $|U|$ and $\Lambda$. For the centre of part (a), the lattice must also shift when a pair moves, and the small overlap of the shifted oscillator states suppresses the exchange. With a quantum of 50 meV and the same $V$, the splitting falls below 0.001 meV, far less than $kT$ at 10 K. A continuous band needs a many-body treatment, and this estimate gives no superconducting transition temperature.

SrTiO3 is a dilute superconductor below roughly 1 K, far below the temperatures used here. Its oxygen vacancy can supply up to two electrons, but the $\varepsilon$ and $U$ used here are model choices and are not assigned to that defect. The density $N_i$ is about 0.6% of the formula units. The real bands are not three equivalent ellipsoids. Raising one by 30 meV, a rough size for their splitting, empties it at $\mu^*$ and lowers $n^*$ by a third, to 0.476. Replacing the parabolas by cosine bands with the same edge masses raises $n^*$ by 2%, to 0.726. Both changes move the carrier plateau and the doping window, while $\mu^*$ stays fixed if $\varepsilon$ and $U$ are held fixed relative to the lowest band edge.
